# Why quantum-well electrons emit phonons above the in-plane momentum limit

An electron with 10 meV of kinetic energy in a cold GaAs quantum well is too slow to emit an optical phonon, so it cools by emitting acoustic phonons. If it could exchange momentum only along the plane, its largest acoustic quantum would be about 0.9 meV. In the model below, most of the phonons it emits in a 10 nm well carry more than that. One explanation is an uncertainty in perpendicular momentum, of order $\hbar/L$ for a well of width $L$. That gives the right scale, but the mechanism is the recoil of the walls.

## The in-plane limit

Take a parabolic band of mass $m$, an electron of in-plane wave vector $k$, speed $v=\hbar k/m$ and energy $E=\hbar^2k^2/2m$, and longitudinal phonons with $\omega=sq$. Let the phonon travel in the plane, at angle $\theta$ to $\mathbf k$. The electron ends with $\mathbf k-\mathbf q$, and energy conservation reads

$$
\frac{\hbar^2}{2m}\left(2kq\cos\theta-q^2\right)=\hbar s q .
$$

Dividing by $\hbar^2q/2m$ gives $q=2k\cos\theta-2ms/\hbar$. This is largest at $\theta=0$, where the electron is scattered backwards if $v>2s$. The largest phonon energy is therefore

$$
\varepsilon_\parallel=\hbar s\left(2k-\frac{2ms}{\hbar}\right)=2ms(v-s).
$$

## What the walls change

Assume infinite walls and an electron that stays in the lowest subband, with density

$$
n(z)=\frac{2}{L}\cos^2\frac{\pi z}{L}=\frac1L\left(1+\cos\frac{2\pi z}{L}\right),\qquad |z|<\frac L2 .
$$

The phonon enters the matrix element as a plane wave. Integration over the plane enforces $\mathbf k'=\mathbf k-\mathbf q_\parallel$. Integration over $z$ enforces nothing; it supplies the weight

$$
F(q_z)=\int n(z)e^{iq_zz}dz
=S(q_z)+\tfrac12S\!\left(q_z-\tfrac{2\pi}{L}\right)+\tfrac12S\!\left(q_z+\tfrac{2\pi}{L}\right),
$$

where $S(q)=\sin(qL/2)/(qL/2)$ is the average of $e^{iqz}$ over the well. The side terms come from writing the cosine as two exponentials. They have a direct meaning: the bound state is a superposition of waves $\pm\pi/L$, and turning one into the other transfers $2\pi/L$, the momentum of one bounce.

The electron is in the same bound state along $z$ before and after emission, with zero mean perpendicular momentum both times. The phonon carries $\hbar q_z$, so the confining potential, and through it the crystal, takes $-\hbar q_z$. Total momentum is conserved; the electron and phonon alone do not conserve it.

A spread of momentum would not by itself break this conservation between electron and phonon. For a free wave packet the interaction is invariant under translation, and each momentum component obeys the full conservation law. Components with perpendicular motion can emit above $\varepsilon_\parallel$, but only up to the same limit evaluated with their full speed. With the spread of the 10 nm box of the example below, about 92% of a free packet's phonons would lie above $\varepsilon_\parallel$, so the excess alone does not prove recoil. What marks the well is that the electron's state along $z$ is left unchanged. Nor is a finite length with periodic closure enough. On a ring of circumference $L$, $q_z$ must be a multiple of $2\pi/L$, and a uniform state has $F=0$ at every such value except zero, whereas the box gives $1/2$ at $2\pi/L$. The difference is that walls break translation symmetry along $z$ and the ring does not. Even a uniform density confined to a slab in the bulk crystal has $F=S(q_z)$, which is nonzero away from the multiples of $2\pi/L$.

## A soft scale and a hard ceiling

The typical $q_z$ follows from Parseval's theorem:

$$
\int\frac{dq_z}{2\pi}|F|^2=\int n^2dz=\frac1{L^2}\left(L+\frac L2\right)=\frac{3}{2L},
$$

$$
\int\frac{dq_z}{2\pi}q_z^2|F|^2=\int\left(\frac{dn}{dz}\right)^2dz=\frac{4\pi^2}{L^4}\,\frac L2=\frac{2\pi^2}{L^3}.
$$

The ratio gives the mean square, weighted by $|F|^2$:

$$
\langle q_z^2\rangle=\frac{4\pi^2}{3L^2},\qquad
q_{\rm rms}=\frac{2\pi}{\sqrt3L}=\frac{2}{\sqrt3}\frac{\Delta p_z}{\hbar}.
$$

Here $\Delta p_z=\pi\hbar/L$ is the momentum spread of the ground state. This is the sound part of the uncertainty argument: the spread sets the size of the recoil that the walls can take.

It does not set a cutoff. With $x=q_zL/2$ and $\sin(x\pm\pi)=-\sin x$, the three terms combine to

$$
F=\sin x\left[\frac1x-\frac{x}{x^2-\pi^2}\right]=-\frac{\pi^2\sin x}{x(x^2-\pi^2)},
$$

so $|F|^2$ falls as $q_z^{-6}$. The hard ceiling comes from energy: an electron that remains in its subband can give up at most $E$. Since

$$
E-\varepsilon_\parallel=\tfrac12mv^2-2msv+2ms^2=\tfrac12m(v-2s)^2,
$$

energy alone leaves room above the in-plane limit whenever $v\ne2s$. Momentum lets the electron use it only for $v>2s$. The in-plane part of $\mathbf q$ is at least $k-k'=2m\varepsilon/[\hbar^2(k+k')]$ and cannot exceed $q=\varepsilon/\hbar s$, so emission needs $k+k'\ge2ms/\hbar$. For $v>2s$ this always holds. For $s<v<2s$ it fails above $\varepsilon_\parallel$, and the in-plane limit stands. The example has $v\gg s$.

## The emission spectrum

For deformation-potential coupling $D$, mass density $\rho$, normalization volume $V$, a cold lattice and empty final states, the golden rule is

$$
\Gamma=\frac{2\pi}{\hbar}\sum_{\mathbf q}\frac{D^2\hbar q}{2\rho Vs}|F(q_z)|^2\,\delta(E-E'-\hbar sq).
$$

The sum becomes $V\int d^3q/(2\pi)^3$. At fixed $\mathbf k$, $d^2q_\parallel=d^2k'=(m/\hbar^2)\,dE'd\phi$, where $\phi$ is the angle between $\mathbf k$ and $\mathbf k'$. The energy delta fixes $E'=E-\varepsilon$. To select phonons of energy $\varepsilon$, insert $\delta(\varepsilon-\hbar sq)$ and integrate over $q_z$. Because $d(\hbar sq)/dq_z=\hbar sq_z/q$, the two roots $\pm q_z$ together contribute $2q/(\hbar sq_z)$, with $q_z>0$ from here on. Hence

$$
\frac{d\Gamma}{d\varepsilon}=\frac{\pi D^2m}{\rho s\hbar^2(2\pi)^3}\int d\phi\,\frac{2q^2}{\hbar sq_z}|F(q_z)|^2,
$$

with $q=\varepsilon/\hbar s$, $k'^2=k^2-2m\varepsilon/\hbar^2$ and $q_z^2=q^2-|\mathbf k-\mathbf k'|^2$. The integral covers the angles for which $q_z^2>0$.

At $\varepsilon=\varepsilon_\parallel$ and $v>2s$, substitution gives $k'=k-2ms/\hbar$, so $q=k+k'$. As $\varepsilon$ rises further, $q$ grows and $k'$ shrinks. Then $q>k+k'\ge|\mathbf k-\mathbf k'|$, and every scattering angle contributes, each with a nonzero $q_z$. Phonons above the limit exist because $F$ is nonzero there.

## Loss power and the effect of width

The energy-loss power weights each emission by $\hbar sq$, which cancels the $s$ in the coupling:

$$
P=\frac{\pi D^2\hbar}{\rho}\int\frac{d^3q}{(2\pi)^3}\,q^2|F|^2\,\delta(E-E'-\hbar sq).
$$

For $s\ll v$ and phonon energies well below $E$, drop $\hbar sq$ from the delta function. The in-plane integral then gives $m/(2\pi\hbar^2)$ times an average over $\phi$ at $k'=k$, where $\langle q_\parallel^2\rangle=2k^2\langle1-\cos\phi\rangle=2k^2$. With the two Parseval integrals,

$$
P=\frac{D^2m}{2\rho\hbar}\left[2k^2\,\frac{3}{2L}+\frac{2\pi^2}{L^3}\right]
=\frac{D^2m}{\rho\hbar}\left[\frac{3k^2}{2L}+\frac{\pi^2}{L^3}\right].
$$

The second term is the contribution of $q_z^2$. It equals the first at $L=\pi\sqrt{2/3}/k$ and dominates in narrower wells. The $L^{-3}$ growth cannot continue once $\hbar sq_{\rm rms}$ approaches $E$, because the ceiling then cuts into the spectrum.

In the opposite, wide limit, only near-backscattering can exceed $\varepsilon_\parallel$. Put $\phi=\pi-\delta$ and again neglect the energy loss. Then $q^2\simeq4k^2-k^2\delta^2+q_z^2$, which exceeds $4k^2$ for $|\delta|<|q_z|/k$. The rate carries a weight $q$. The favoured window contributes $2k\times2|q_z|/k=4|q_z|$, while all angles contribute $\int_0^{2\pi}2k\sin(\phi/2)\,d\phi=8k$. The share of phonons above the limit therefore tends to

$$
f\to\frac{\langle|q_z|\rangle}{2k}\propto\frac1L .
$$

The in-plane limit is recovered slowly.

## How large it is

The example uses rough GaAs values: $m=0.067\,m_0$, $s=5.2$ nm/ps, $D=8$ eV and $\rho=5.32$ g/cm³. For $E=10$ meV, $k=0.1326$ nm⁻¹ and $s/v=0.0227$. In a 10 nm well with infinite walls, $q_{\rm rms}=2\pi/(\sqrt3\times10)=0.363$ nm⁻¹, worth $\hbar sq_{\rm rms}=1.24$ meV. Scaling by wave vector gives

$$
\varepsilon_\parallel=2\hbar sk\left(1-\frac sv\right)=1.242\times\frac{2\times0.1326}{0.3628}\times0.9773=0.887\ \text{meV}.
$$

The mean emitted phonon has 1.57 meV, and 95% lie below about 2.9 meV. The share above $\varepsilon_\parallel$ is 83% by number and 92% by energy. A direct sum over final states, with a broadened energy delta, gives the same 83%. The 10 meV ceiling is remote: reaching it requires $q_z=2.92$ nm⁻¹, where the envelope of $|F|^2$ is about $10^{-5}$.

The two terms in the power bracket are $1.5\times0.1326^2/10=0.0026$ nm⁻³ and $\pi^2/10^3=0.0099$ nm⁻³, so $q_z$ supplies 79% of the closed-form power. They would be equal at 19 nm. The full spectrum gives 13.7 µeV/ps (2.2 pW), 2% below the closed formula. Reducing $s$ tenfold at fixed $D$ and $\rho$ shrinks that difference to 0.2%, as expected for a correction due to the neglected phonon energy.

With electron energy and material parameters held fixed, width has a strong effect:

| $L$ (nm) | Phonons above limit | Power (µeV/ps) |
|---|---|---|
| 5 | 95% | 92 |
| 10 | 83% | 13.7 |
| 20 | 56% | 2.7 |
| 40 | 27% | 0.86 |

At 400 nm the one-subband calculation gives 2.79%, against 2.76% from the wide-well law. That width tests the mathematics, not a real well. With infinite walls the second subband lies $3\pi^2\hbar^2/(2mL^2)$ above the first, and is closed to this electron only for $L<\sqrt3\pi/k=41$ nm.

## Real wells and what to do

The assumption that fails most clearly in a GaAs/AlGaAs well is the infinite wall. With a rough barrier of 0.23 eV and barrier mass $0.092\,m_0$, the density leaks out, the power falls to 6.2 µeV/ps, or 45% of the infinite-wall value, and the mean emission time rises from 115 to 196 ps. The effect itself survives: 72% of the deformation-potential phonons still exceed the limit.

Most of this correction can be captured by an effective width $L_{\rm eff}=3/(2\int n^2dz)$, here 13.8 nm. Put into the power bracket, it gives 0.0056 nm⁻³ against 0.0125 nm⁻³, the same 45%. This agreement is shown for one well; for other profiles, $F$ should be computed from the actual density.

For the power, the other omissions that were estimated are smaller here:

- Piezoelectric coupling adds roughly 10–15% to the infinite-wall power. Relative to the deformation-potential power, it grows to about 20% in the finite well, where $q_z$ is smaller. Its effect on the number of phonons is larger, because it favours soft, mostly transverse phonons. With $eh_{14}=1.4$ eV/nm it adds about a third to the emission rate with infinite walls and about a half in the finite well, so the emission times become roughly 85 and 130 ps and the shares above 0.887 meV roughly 67% and 53%.
- At 4.2 K, stimulated emission and absorption each add events at about 6% of the spontaneous rate, but their energies nearly cancel for this 10 meV electron.
- At a density of $10^{10}$ cm⁻² and an electron temperature with $k_BT_e=10$ meV, screening lowers the power by somewhat under 10%, and the occupation at the band bottom is 3.5%. Both grow with density.
- Nonparabolicity changes the in-plane mass by less than 10%. The second subband, 87 meV up in the finite well, and the optical-phonon threshold near 36 meV are out of reach.

The power scales as $D^2$, so a 10% error in $D$ shifts it by about 20%. The single sound speed is also an approximation: in a well grown along [001], sound along the growth axis is slower, about 4.7 nm/ps, and faster away from it; since the emitted phonons are tilted from the axis, the direction-dependent speed lowers the mean phonon energy by about 3–4% in the infinite-wall example and hardly changes the power. Phonon reflection at the interfaces has not been sized.

For a cooling model of dilute electrons with $v>2s$ in one subband of a cold crystal, the phonon spectrum should not be cut off at $2ms(v-s)$. It should extend to $E$ with the weight $|F(q_z)|^2$. For a phonon detector, the band that holds 95% of the deformation-potential phonons in the infinite-wall example reaches about 3.2 times the in-plane limit. With infinite walls, narrowing the well strengthens acoustic cooling under the same conditions. With finite barriers the state leaks out, which weakens this trend and reverses it in very narrow wells, where the state spreads as the well shrinks. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Inputs (rough GaAs): m*/m0 = 0.067, s = 5.2 nm/ps, D = 8.0 eV
Mass density = 5.32 g/cm3
Well width L = 10 nm, electron energy E = 10 meV
Lattice temperature = 4.2 K
k = 0.1326 1/nm, v = 229.1 nm/ps, s/v = 0.0227
In-plane limit 2ms(v-s) = 0.887 meV
Same limit from angle scan = 0.887 meV
Overlap at qz=2pi/L: box 0.500, ring 0.000
Bounce 2pi/L = 0.6283 1/nm
Delta p_z/hbar = 0.3142 1/nm
rms qz: formula 0.3628, quadrature 0.3628 1/nm
Soft scale hbar s qz_rms = 1.242 meV
Hard ceiling = 10.0 meV, needs qz = 2.919 1/nm
Envelope of |F|^2 at that qz = 1.11e-05
Mean phonon energy = 1.566 meV
95% of phonons lie below 2.85 meV
Share of phonons above in-plane limit = 83.1 %
Share of emitted energy above limit = 92.5 %
Same number share, explicit sum = 83.0 %
Emission rate = 8.714 1/ns, time = 114.8 ps
Rate from explicit sum = 8.714 1/ns
Loss power, full spectrum = 13.65 ueV/ps
Loss power, closed formula = 13.95 ueV/ps
Loss power, full spectrum = 2.19 pW
Full/closed power: s 0.9784, s/10 0.9979
qz part of closed power = 78.9 %
Width of equal parts = 19.3 nm
L = 5 nm: above limit 95.0 %, power 92.24 ueV/ps
L = 10 nm: above limit 83.1 %, power 13.65 ueV/ps
L = 20 nm: above limit 56.1 %, power 2.74 ueV/ps
L = 40 nm: above limit 27.3 %, power 0.86 ueV/ps
L = 400 nm (one-subband limit): share 2.79 %, law 2.76 %
Mesh shift 200->400 nodes: rate 0.0000 %, share 0.0000 points
Finite barrier 0.23 eV, barrier mass 0.092 m0
  E1 = 29.9 meV, E2-E1 = 87.2 meV
  effective width = 13.83 nm
  power = 6.17 ueV/ps, ratio 0.452
  emission time = 196.1 ps
  above limit: number 72.5 %, energy 84.3 %
Piezoelectric/deformation power (rough) = 0.147
  with e*h14 = 1.4 eV/nm, orientation averaged
Stimulated/spontaneous rate = 0.058
Absorption/spontaneous rate = 0.057
Net power/spontaneous power = 0.9999
At 1e10 cm-2, kTe = 10 meV: screening cuts 7.1 %
  band-bottom occupation = 3.5 %
Nonparabolic mass change (rough) = 2.3 %
Optical-phonon threshold (rough) = 36 meV
```
